\section*{Critical Cone for Phonons Entering a Faster Solid}

\section*{Question}

Phonons in solid 1 travel at speed $c_1$ and meet a flat interface with solid 2, where they travel at $c_2=3c_1$. The angle $\theta$ is measured from the interface normal, which is the $z$ axis and points into solid 2. The intensity $I$ is the power per unit area normal to the ray and per unit solid angle, and it has the same value for every direction in the incident hemisphere.

Unless a part says otherwise, take each solid to be isotropic with frequency $\omega=ck$, the crossing to be elastic, the interface to be smooth and well bonded, and solid 2 to be so thick that nothing returns from its far side.

For numbers, solid 1 is GaN and solid 2 is diamond, with rough typical values: transverse speeds 4 and 12 km/s, longitudinal speeds 8 and 18 km/s, densities 6.1 and 3.5 g/cm$^3$. The temperature is 400 K.

\section*{Part (a): the critical angle}

\textit{Find the directions from which a transverse phonon can carry energy into solid 2.}

\textbf{Answer.} The fields on the two sides must match at every point of the interface and at every time. Their phase factors must therefore vary identically along the interface and in time, so $\omega$ and the wavevector $k_\parallel$ along the interface are conserved. With $k_\parallel=(\omega/c_1)\sin\theta$, the normal wavevector of a transverse wave in solid 2 obeys
\begin{equation}
k_{z2}^2=\frac{\omega^2}{c_2^2}-k_\parallel^2
=\omega^2\left(\frac1{c_2^2}-\frac{\sin^2\theta}{c_1^2}\right).
\end{equation}
It is real and nonzero for $\sin\theta<c_1/c_2$. The critical angle is therefore given by
\begin{equation}
\sin\theta_c=\frac{c_1}{c_2}=\frac13,\qquad \theta_c=19.5^\circ .
\end{equation}

For $\theta>\theta_c$, $k_{z2}=i\kappa$ and the transverse field decays as $e^{-\kappa z}$. Longitudinal waves in solid 2 are faster, so their $k_{z2}^2$ is smaller still and they decay too. In a steady lossless wave that is uniform along the interface, the mean power along $z$ cannot depend on $z$. Here it must vanish at large $z$, so it vanishes everywhere in solid 2. This holds for both transverse polarizations, even if reflection converts one type of wave into another.

\section*{Part (b): the share of the energy flux}

\textit{Show that the critical cone contains one ninth of the incident energy flux. Compare this with its share of the solid angle, and say what happens if the intensity is not isotropic.}

\textbf{Answer.} A ray at angle $\theta$ spreads its power over an interface area larger by $1/\cos\theta$ than its own cross-section. The power per unit interface area is thus $I\cos\theta\,d\Omega$, with $d\Omega=2\pi\sin\theta\,d\theta$ after the azimuth is integrated. Up to an angle $\theta_m$ the flux is
\begin{equation}
q(\theta_m)=2\pi I\int_0^{\theta_m}\cos\theta\sin\theta\,d\theta
=\pi I\sin^2\theta_m ,
\end{equation}
because $d(\sin^2\theta)=2\sin\theta\cos\theta\,d\theta$. The hemisphere gives $\pi I$, and so
\begin{equation}
F=\frac{q(\theta_c)}{q(\pi/2)}=\sin^2\theta_c
=\left(\frac{c_1}{c_2}\right)^2=\frac19 .
\end{equation}
The intensity cancels. For equal speeds $F=1$, and for $c_2\gg c_1$ it falls as $1/c_2^2$. If $c_2<c_1$ there is no critical angle and the whole hemisphere is allowed.

The share of the solid angle has no factor $\cos\theta$:
\begin{equation}
\frac{2\pi(1-\cos\theta_c)}{2\pi}=1-\frac{\sqrt8}{3}=0.057 .
\end{equation}
This is the share of the forward-moving phonons in the volume whose directions lie in the cone. It is about half of $F$, because phonons moving close to the normal reach the interface more often than those moving nearly along it.

The value $1/9$ needs isotropic intensity. For example, if $I=I_0\cos\theta$, the share becomes
\begin{equation}
\frac{\int_0^{\theta_c}\cos^2\theta\sin\theta\,d\theta}
{\int_0^{\pi/2}\cos^2\theta\sin\theta\,d\theta}
=1-\cos^3\theta_c=1-\left(\frac89\right)^{3/2}=0.162 .
\end{equation}

\section*{Part (c): counting waves}

\textit{Obtain the same result from the wavevectors along the interface. What does it imply for phonons coming back from solid 2?}

\textbf{Answer.} At fixed $\omega$, let $k_1=\omega/c_1$. Since $k_\parallel=k_1\sin\theta$, a ring in the $k_\parallel$ plane has area
\begin{equation}
d^2k_\parallel=2\pi k_\parallel\,dk_\parallel
=2\pi k_1^2\sin\theta\cos\theta\,d\theta
=k_1^2\cos\theta\,d\Omega .
\end{equation}
An isotropic intensity therefore spreads the flux evenly over a disk of radius $k_1$. Solid 2 has travelling waves within a disk of radius $k_2=\omega/c_2=k_1/3$. The ratio of areas is $1/9$.

Phonons incident from solid 2 fill the smaller disk, and all their directions are allowed in solid 1. The number of open channels is thus the same both ways. If each channel transmits equally in both directions, equal temperatures give no net heat flow, as thermodynamics requires.

\section*{Part (d): a limit on heat conduction}

\textit{Find the largest conductance that the two transverse branches can provide in this model. What temperature step does a load of 10 kW/cm$^2$ then need, if these branches carry all of it?}

\textbf{Answer.} Let $n$ be the Bose occupation and $U$ the energy per volume of one branch. Its flux onto the interface is
\begin{align}
q&=\int_{k_z>0}\frac{d^3k}{(2\pi)^3}\,c_1\cos\theta\,\hbar\omega n
=\frac{2\pi}{8\pi^3}\cdot\frac12\,c_1\int k^2\hbar\omega n\,dk\notag\\
&=\frac{c_1}{4}\int\frac{k^2}{2\pi^2}\hbar\omega n\,dk=\frac{c_1U}{4}.
\end{align}
The factor $1/2$ is the integral of $\cos\theta\sin\theta$ over the hemisphere. At most one ninth of $q$ crosses. By part (c) the returning stream has the same form at its own temperature. Let $\Delta T$ be the difference between the temperatures of the two incoming streams. It is larger than the step between the local temperatures next to the interface: with no interface at all, the same rule would still give 0.09 K at the load of this part. For small $\Delta T$, two branches give
\begin{equation}
G_{\max}=2\cdot\frac19\cdot\frac{c_1C}{4},\qquad C=\frac{dU}{dT}.
\end{equation}

To find $C$, write $x=\hbar\omega/k_BT$ and $n=1/(e^x-1)$. Each mode contributes
\begin{equation}
\hbar\omega\frac{\partial n}{\partial T}
=k_B\frac{x^2e^x}{(e^x-1)^2}
=k_B\left[\frac{x/2}{\sinh(x/2)}\right]^2 .
\end{equation}
The density and the molar mass, 83.73 g/mol, give $N=43.87$ formula units per nm$^3$. Allowing one mode per formula unit in each branch sets the largest wavevector,
\begin{equation}
k_m=(6\pi^2N)^{1/3}=13.75\ \mathrm{nm}^{-1}.
\end{equation}
Numerical integration up to $k_m$ gives $C=0.574$ MJ/(m$^3$K) per branch. The top frequency is $c_1k_m/2\pi=8.75$ THz. The same rule for diamond, with two atoms per cell, gives 33 THz, so diamond has waves at all these frequencies. Hence
\begin{align}
2\cdot\frac{c_1C}{4}&=\frac{4000\times0.5736\times10^6}{2}
=1147\ \mathrm{MW/(m^2K)},\\
G_{\max}&=\frac{1147}{9}=127\ \mathrm{MW/(m^2K)},\\
\Delta T&\geq\frac{10^8\ \mathrm{W/m^2}}{1.275\times10^8\ \mathrm{W/(m^2K)}}
\approx0.8\ \mathrm{K}.
\end{align}

\section*{Part (e): reflection inside the cone}

\textit{Find the transmission of transverse waves whose displacement is parallel to the interface. Then discuss the other polarizations.}

\textbf{Answer.} Let the incident amplitude be 1, the reflected amplitude $r$ and the transmitted amplitude $t$. The shear modulus is $\mu_i=\rho_ic_i^2$, and the traction is $\mu_i\,\partial u/\partial z$. Continuity of displacement and traction gives
\begin{equation}
1+r=t,\qquad \mu_1k_{z1}(1-r)=\mu_2k_{z2}t .
\end{equation}
Inside the cone $k_{zi}=(\omega/c_i)\cos\theta_i$, so $\mu_ik_{zi}=\omega Z_i$ with $Z_i=\rho_ic_i\cos\theta_i$. Substituting $r=t-1$ gives $Z_1(2-t)=Z_2t$, hence $t=2Z_1/(Z_1+Z_2)$. The power along $z$ is proportional to $Z_i$ times the squared amplitude, so the transmitted share is
\begin{equation}
\tau=\frac{Z_2}{Z_1}t^2=\frac{4Z_1Z_2}{(Z_1+Z_2)^2}.
\end{equation}

At normal incidence $Z_1=6.1\times4=24.4$ and $Z_2=3.5\times12=42$ in units of $10^6$ kg/(m$^2$s), which gives $\tau=0.93$. Away from the normal, $\cos\theta_2$ falls faster than $\cos\theta_1$. Full transmission occurs where $Z_1=Z_2$. With $s=\sin\theta_1$ and $\sin\theta_2=3s$ this means
\begin{equation}
24.4^2(1-s^2)=42^2(1-9s^2)\ \Rightarrow\ s^2=0.0765,\quad \theta_1=16^\circ .
\end{equation}
At the edge of the cone $Z_2=0$ and the transmission vanishes.

Equal steps of $s^2$ carry equal flux, so the mean over the hemisphere is $\int_0^{1/9}\tau\,d(s^2)$. Numerical integration gives 0.106, close to the limit 0.111.

The other transverse polarization moves in the plane of incidence and mixes with longitudinal waves. Matching two displacements and two tractions gives four linear equations for two reflected and two transmitted amplitudes. Solved numerically over the same angles, they give a mean of 0.069. The average of the two polarizations is 0.087. In place of $1/9$ this lowers the conductance to $0.0875\times1147\approx100$ MW/(m$^2$K) and raises the step to about 1.0 K.

For longitudinal incidence, the outer cone is set by the slower, transverse waves of diamond. Its flux share is $(8/12)^2=4/9$, and the same four equations give a mean transmission of 0.316. At fixed frequency and temperature, part (c) shows that each branch brings flux in proportion to $1/c^2$. Writing $S_i$ for the sum of $1/c^2$ over the three branches of solid $i$, in s$^2$/km$^2$,
\begin{equation}
S_1=\frac2{4^2}+\frac1{8^2}=0.1406,\qquad
S_2=\frac2{12^2}+\frac1{18^2}=0.0170 .
\end{equation}
The mean transmission of all branches is then 0.113. Weighted in the same way, the outer cones contain 0.148 of the flux, but this much cannot cross. At equal temperatures the two transmitted streams must balance, and diamond can send at most its whole incident flux, proportional to $S_2$. The transmission from GaN is therefore at most $S_2/S_1=0.121$.

This bound and the mean 0.113 hold only at frequencies where all three GaN branches exist, which is below 8.75 THz in the model of part (d). With the same $k_m$ and a linear law, the longitudinal branch extends to 17.5 THz. At 400 K its incident conductance is 981 MW/(m$^2$K), of which $0.316\times981\approx310$ MW/(m$^2$K) crosses. The three branches together then give about 410 MW/(m$^2$K), three quarters of it longitudinal, and the step at 10 kW/cm$^2$ is 0.24 K. Weighted by heat in this way, the mean transmission is 0.19. The steps found above for the transverse branches alone are therefore not lower bounds for the whole interface.

\section*{Part (f): phonons that slow down at high frequency}

\textit{Replace the GaN law by $\omega=\omega_t\sin(\pi k/2k_m)$ with the same initial slope $c_1$, and keep diamond linear. Find the accepted share when $k_BT$ is well above the phonon energies.}

\textbf{Answer.} The initial slope is $\pi\omega_t/2k_m=c_1$, so $\omega_t=2c_1k_m/\pi$. In each interval $d\omega$ the incident flux is proportional to $k_1^2\,d\omega$ and the accepted flux to $k_2^2\,d\omega$, with $k_2=\omega/(3c_1)$. At high temperature every mode has heat capacity $k_B$, so the two are summed with equal weight. With $y=k/k_m$ and $d\omega=c_1k_m\cos(\pi y/2)\,dy$,
\begin{align}
A_{\rm in}&=c_1k_m^3\int_0^1y^2\cos\frac{\pi y}{2}\,dy
=c_1k_m^3\left(\frac2\pi-\frac{16}{\pi^3}\right)=0.1206\,c_1k_m^3,\\
A_{\rm acc}&=\int_0^{\omega_t}\frac{\omega^2}{9c_1^2}\,d\omega
=\frac{\omega_t^3}{27c_1^2}
=\frac{8}{27\pi^3}\,c_1k_m^3=0.00956\,c_1k_m^3 .
\end{align}
The integral over $y$ follows from integrating by parts twice. The share is $0.00956/0.1206=0.079$, and numerical integration with the Bose weight at 400 K also gives 0.079. The cone is narrower because $\omega/k_1$ drops below $c_1$ at short wavelengths. For $\omega\ll\omega_t$ the value $1/9$ returns.

The conductance limit changes more than the share, because the incident flux falls too. The linear law gives $A_{\rm acc}=c_1k_m^3/27$, so the limit is multiplied by $8/\pi^3=0.26$. This factor holds at high temperature. With the Bose weight at 400 K the limit becomes about 34 MW/(m$^2$K), and the same load needs a step of about 3 K. The result of part (d) is thus a limit for the transverse branches within the linear model, and it is generous for phonons that slow down.

\section*{Part (g): a real interface}

\textit{Which assumptions are weakest for GaN on diamond, and how much do they matter?}

\textbf{Answer.} Diamond is used under GaN power transistors to spread heat, and a thin bonding or seed layer may separate the two. A layer of 5 nm with conductivity 1 W/(m\,K), both rough values, has resistance $5\times10^{-9}$ m$^2$K/W. The limit in part (d) corresponds to $1/G_{\max}=7.8\times10^{-9}$ m$^2$K/W. Adding the two as a rough estimate raises the step from 0.8 to 1.3 K if only the transverse branches carry heat. With the three linear branches of part (e) the interface resistance is $2.4\times10^{-9}$ m$^2$K/W, the step rises from 0.24 to 0.74 K, and the layer is the larger term. A real layer also replaces the single interface by two, which this sum does not describe.

Smoothness is doubtful as well. In the linear model, half of the incident transverse conductance $2c_1C/4$ comes from frequencies above 6.9 THz, where the GaN wavelength is below 0.58 nm. Roughness of 1 nm exceeds this, so $k_\parallel$ need not be conserved and the sharp cone is lost. In the opposite extreme, a phonon forgets which side it came from. Its chance $\alpha$ of ending in solid 2 is then the same from either side, so a phonon from solid 2 enters solid 1 with chance $1-\alpha$. Balance at equal temperature gives
\begin{equation}
\alpha S_1=(1-\alpha)S_2\ \Rightarrow\
\alpha=\frac{S_2}{S_1+S_2}=0.108 .
\end{equation}
This is close to the 0.113 of the smooth interface. For these speeds and densities, losing the cone changes the total transmission by about 5 percent at frequencies below 8.75 THz, where all three GaN branches exist. Above that only the longitudinal branch remains, $S_1=1/8^2$ and $\alpha=0.52$, against 0.316 for the smooth interface. Summed over the three linear branches at 400 K, the conductance is then about 575 MW/(m$^2$K) in place of 410, some 40 percent higher.

Both crystals are anisotropic. A speed ratio 10 percent higher or lower than 3 moves the flux share to 0.092 or 0.137. Optical phonons and inelastic crossing are left out, and their effect is not estimated here. The count of one mode per formula unit is also a simplification: the GaN cell holds two formula units, so part of each model branch stands for folded, optical modes.

A finite diamond film could pass some energy beyond the critical angle by tunnelling. At 6.9 THz and $45^\circ$ the decay length is
\begin{equation}
\frac1\kappa=\frac{1}{k_1\sqrt{\sin^2 45^\circ-1/9}}=0.15\ \mathrm{nm},
\end{equation}
which is negligible against a film of 1 $\mu$m. The decay length grows without limit as $\theta\to\theta_c$. However, the flux share for which it exceeds the film thickness $d$ is $1/(k_1d)^2$, about $10^{-8}$ here.
